# Periodic Trap Occupation under Alternating Capture and Emission: verification in Python

```python
"""
Periodic steady occupation of a trap driven by two alternating phases.

Result under test: with f' = c(1-f) - e f and constant rates in each phase,
  f_max = F_B + (F_A-F_B)(1-a)/(1-ab),  f_min = F_B + (F_A-F_B)b(1-a)/(1-ab),
  emptying mean = F_B + W(f_fast-F_B),  filling mean = F_A - W(F_A-f_fast).
Symbols: A = filling, B = emptying, c = capture rate, e = emission rate,
k = c+e, F = c/k, D = fraction of period T spent filling,
x = k_A D T, y = k_B (1-D) T, a = exp(-x), b = exp(-y),
W = (1-a)(1-b)/(1-ab) * (1/x+1/y),
f_fast = occupation for rates averaged over the period.
The reference side integrates the differential equation and finds the
periodic state by shooting; it uses none of these closed forms.
SI units inside, engineering units in the printed output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar = const.e, const.k, const.hbar
m0, eps0 = const.m_e, const.epsilon_0


def fast_limit(rates, D):
    cA, eA, cB, eB = rates
    return (D*cA + (1-D)*cB) / (D*(cA+eA) + (1-D)*(cB+eB))


def closed_cycle(rates, D, T):
    """Return f_max, f_min, filling mean, emptying mean, cycle mean, W."""
    cA, eA, cB, eB = rates
    kA, kE = cA+eA, cB+eB
    FA, FB = cA/kA, cB/kE
    x, y = kA*D*T, kE*(1-D)*T
    one_a, one_b, one_ab = -np.expm1(-x), -np.expm1(-y), -np.expm1(-x-y)
    f_max = FB + (FA-FB)*one_a/one_ab
    f_min = FB + (FA-FB)*np.exp(-y)*one_a/one_ab
    W = one_a*one_b/one_ab*(1/x + 1/y)
    ff = fast_limit(rates, D)
    fill = FA - W*(FA-ff)
    empty = FB + W*(ff-FB)
    slow = D*FA + (1-D)*FB
    return np.array([f_max, f_min, fill, empty, slow + W*(ff-slow), W])


def integrate_period(phases, start):
    """Integrate phases (c, e, duration); return end values and phase means."""
    f, ends, means = start, [], []
    for c, e, duration in phases:
        def rhs(u, s):
            return [duration*(c*(1-s[0]) - e*s[0]), s[0]]
        sol = solve_ivp(rhs, (0, 1), [f, 0.0], method="DOP853",
                        rtol=1e-11, atol=1e-13)
        assert sol.success
        f = sol.y[0, -1]
        ends.append(f)
        means.append(sol.y[1, -1])
    return ends, means


def shoot(phases):
    """Periodic state of the linear equation from two trial periods."""
    low = integrate_period(phases, 0.0)[0][-1]
    high = integrate_period(phases, 1.0)[0][-1]
    slope = high - low
    ends, means = integrate_period(phases, low/(1-slope))
    return ends, means, slope


def numeric_cycle(rates, D, T):
    cA, eA, cB, eB = rates
    ends, means, slope = shoot([(cA, eA, D*T), (cB, eB, (1-D)*T)])
    mean = D*means[0] + (1-D)*means[1]
    return np.array([ends[0], ends[1], means[0], means[1], mean]), slope


# ---------- example parameters: rough GaN transistor regime ----------
temp = 350.0
depth_eV = 0.60
sigma = 1e-19            # m^2
mass_ratio = 0.20
n_fill, n_empty = 1e18, 1e14   # m^-3
field = 2e7              # V/m, buffer field while filling
eps_static, eps_optical = 9.0, 5.3
trap_sheet, channel_sheet = 3e15, 8e16   # m^-2


def band_numbers(temperature, mr):
    m = mr*m0
    speed = np.sqrt(8*kB*temperature/(np.pi*m))
    Nc = 2*(m*kB*temperature/(2*np.pi*hbar**2))**1.5
    return speed, Nc


def trap_rates(temperature=temp, mr=mass_ratio, density_factor=1.0,
               fill_emission=1.0, empty_emission=1.0):
    speed, Nc = band_numbers(temperature, mr)
    e = sigma*speed*Nc*np.exp(-depth_eV*q/(kB*temperature))
    return (sigma*speed*n_fill*density_factor, e*fill_emission,
            sigma*speed*n_empty, e*empty_emission)


rates = trap_rates()
speed, Nc = band_numbers(temp, mass_ratio)

# ---------- closed forms against the integrated equation ----------
model_cases = [((3.0, 0.5, 0.2, 1.0), 0.3, 0.7),
               ((0.9, 0.1, 0.2, 3.0), 0.6, 2.0),
               ((1.8, 0.2, 0.3, 1.7), 0.2, 5.0)]
example_cases = [(rates, 0.1, 1.0), (rates, 0.1, 1e-2),
                 (rates, 0.1, 1e-5), (rates, 0.5, 1e-5)]
worst = 0.0
for r, D, T in model_cases + example_cases:
    numeric, slope = numeric_cycle(r, D, T)
    worst = max(worst, np.max(np.abs(numeric - closed_cycle(r, D, T)[:5])))
    expected = np.exp(-(r[0]+r[1])*D*T - (r[2]+r[3])*(1-D)*T)
    assert abs(slope - expected) < 1e-8
assert worst < 1e-7

# ---------- trends with period and with filling fraction ----------
for r, D, _ in model_cases:
    by_T = np.array([numeric_cycle(r, D, T)[0] for T in (0.2, 0.6, 1.5, 4.0)])
    change = np.diff(by_T, axis=0)
    assert np.all(change[:, 0] > 0) and np.all(change[:, 1] < 0)
    assert np.all(change[:, 2] > 0) and np.all(change[:, 3] < 0)
    rate_difference = (r[0]+r[1]) - (r[2]+r[3])
    if abs(rate_difference) < 1e-12:
        assert np.max(np.abs(change[:, 4])) < 1e-8
    else:
        assert np.all(change[:, 4]*rate_difference < 0)
    by_D = np.array([numeric_cycle(r, d, 1.5)[0]
                     for d in (0.1, 0.3, 0.5, 0.7, 0.9)])
    assert np.all(np.diff(by_D, axis=0) > 0)

# ---------- fast and slow limits ----------
r, D = model_cases[0][0], 0.3
kA, kE = r[0]+r[1], r[2]+r[3]
FA, FB = r[0]/kA, r[2]/kE
ff = fast_limit(r, D)
assert np.max(np.abs(numeric_cycle(r, D, 1e-3)[0] - ff)) < 1e-3
T = 0.1
W_num = (numeric_cycle(r, D, T)[0][3] - FB)/(ff - FB)
assert abs((1-W_num)/(kA*D*kE*(1-D)*T**2/12) - 1) < 0.02
T = 40.0
W_num = (numeric_cycle(r, D, T)[0][3] - FB)/(ff - FB)
assert abs(W_num/((1/(kA*D) + 1/(kE*(1-D)))/T) - 1) < 1e-6

# ---------- half filling and corner values ----------
half_num = brentq(lambda d: numeric_cycle(r, d, 0.01)[0][4]-0.5,
                  0.02, 0.9, xtol=1e-8)
half_formula = (r[3]-r[2])/((r[0]-r[1]) + (r[3]-r[2]))
assert abs(half_num - half_formula) < 1e-4

corner_W = []
for ratio in (1.0, 3.0, 10.0, 100.0, 1000.0):
    rr = (2*ratio, 0.0, 0.0, 2.0)
    state = numeric_cycle(rr, 0.5, 1 + 1/ratio)[0]
    corner_W.append(state[3]/fast_limit(rr, 0.5))
assert abs(corner_W[0] - np.tanh(1)) < 1e-7
assert abs(corner_W[-1] - (1-np.exp(-1))) < 1e-3
assert np.all(np.diff(corner_W) < 0)

# ---------- thermal flux factor by integration over the band ----------
m = mass_ratio*m0
kT = kB*temp
dos = (2*m/hbar**2)**1.5/(2*np.pi**2)
flux = dos*np.sqrt(2/m)*kT**2*quad(lambda z: z*np.exp(-z), 0, np.inf)[0]
assert abs(flux/(speed*Nc) - 1) < 1e-8

# ---------- field enhancement of emission ----------
tunnel_exponent = (hbar*q*field)**2/(24*m*kT**3)


def negative_exponent(energy_eV):
    E = energy_eV*q
    action = quad(lambda z: np.sqrt(max(2*m*(E-q*field*z), 0))/hbar,
                  0, E/(q*field))[0]
    return -(E/kT - 2*action)


best = minimize_scalar(negative_exponent, bounds=(1e-4, 0.3),
                       method="bounded", options={"xatol": 1e-8})
assert abs(-best.fun - tunnel_exponent) < 1e-5
assert best.x < depth_eV
lowering = np.sqrt(q*field/(np.pi*eps0*eps_optical))
top = minimize_scalar(lambda nm: q/(4*np.pi*eps0*eps_optical*nm*1e-9)
                      + field*nm*1e-9, bounds=(0.1, 50), method="bounded",
                      options={"xatol": 1e-7})
assert abs(top.fun - lowering) < 1e-8
tunnel_factor = np.exp(tunnel_exponent)
pf_factor = np.exp(lowering*q/kT)

# ---------- printed example ----------
cA, eA, cB, eB = rates
kA, kE = cA+eA, cB+eB
print(f"Largest closed-form error in tests: {worst:.1e}")
print(f"Temperature {temp:.0f} K; trap depth {depth_eV:.2f} eV")
print(f"Cross section {sigma*1e4:.1e} cm2; mass {mass_ratio:.2f} m_e")
print(f"Electron density fill/empty {n_fill/1e6:.1e} / {n_empty/1e6:.1e} cm^-3")
print(f"Mean speed {speed*100:.3e} cm/s; N_c {Nc/1e6:.3e} cm^-3")
print(f"Capture rate fill/empty {cA:.4e} / {cB:.3f} s^-1")
print(f"Emission rate both phases {eA:.2f} s^-1")
print(f"Time constants fill/empty {1e6/kA:.2f} us / {1e3/kE:.3f} ms")
print(f"Target occupations F_A {cA/kA:.5f}, F_B {cB/kE:.5f}")
leak = q*n_fill*1e5*1e-6*1e-3
print(f"Leakage at 1e7 cm/s, 1 um deep: {leak*1e6:.1f} uA per mm width")
D = 0.1
corner = 1/(1/(kA*D) + 1/(kE*(1-D)))
print(f"D=0.1: fast limit {fast_limit(rates, D):.4f}, corner {corner:.1f} Hz")
print(f"D=0.1: W at corner {closed_cycle(rates, D, 1/corner)[5]:.4f}")
print("D=0.1: freq(Hz)  f_max   f_min  fillmean emptymean cyclemean  W")
for freq in (1, 10, 100, 1e3, 1e4, 1e5):
    v = closed_cycle(rates, D, 1/freq)
    print(f"{freq:9.0f} " + " ".join(f"{z:8.4f}" for z in v))
half = (eB-cB)/((cA-eA)+(eB-cB))
print(f"Half-filling fraction, fast limit: {100*half:.3f} %")
print("Filling fraction D; emptying mean at 10 Hz; at 100 kHz")
for D in (0.001, 0.01, 0.02, 0.1, 0.5, 0.9):
    print(f"{D:7.3f} {closed_cycle(rates, D, 0.1)[3]:9.4f} "
          f"{closed_cycle(rates, D, 1e-5)[3]:9.4f}")
share = trap_sheet/channel_sheet
print(f"Trap/channel sheet density {trap_sheet/1e4:.1e} / "
      f"{channel_sheet/1e4:.1e} cm^-2")
for freq in (10, 1e5):
    loss = 100*share*closed_cycle(rates, 0.5, 1/freq)[3]
    print(f"Mean on-state channel loss relative to empty traps, D=0.5, {freq:.0f} Hz: {loss:.3f} %")

# ---------- neglected effects, all at 100 kHz ----------
T = 1e-5
print("Neglected effect: emptying mean at D=0.02 and D=0.5, 100 kHz")
scenarios = [
    ("reference", rates),
    ("20 K hotter", trap_rates(temperature=temp+20)),
    ("emission doubled (degeneracy)", trap_rates(fill_emission=2,
                                                  empty_emission=2)),
    ("mass 10 % larger", trap_rates(mr=1.1*mass_ratio)),
    ("leakage density halved", trap_rates(density_factor=0.5)),
    ("tunnelling in both phases", trap_rates(fill_emission=tunnel_factor,
                                             empty_emission=tunnel_factor)),
    ("Poole-Frenkel while filling, full lowering in all directions", trap_rates(fill_emission=pf_factor))]
for name, rr in scenarios:
    values = [closed_cycle(rr, d, T)[3] for d in (0.02, 0.5)]
    print(f"  {name}: {values[0]:.4f}, {values[1]:.4f}")
edge_time, edge_density = 40e-9, 100
hard = []
for d in (0.02, 0.5):
    phases = [(edge_density*cA, eA, edge_time), (cA, eA, d*T),
              (cB, eB, (1-d)*T-edge_time)]
    hard.append(shoot(phases)[1][-1])
print(f"  hard switching: {hard[0]:.4f}, {hard[1]:.4f}")
print(f"  (edges: {edge_time*1e9:.0f} ns per period, "
      f"{edge_density} x leakage density)")
hot = trap_rates(temperature=temp+20)
print(f"Emission factor for 20 K heating: {hot[1]/eA:.3f}")
print(f"Buffer field {field/1e8:.2f} MV/cm; tunnelling factor "
      f"{tunnel_factor:.3f}")
print(f"Poole-Frenkel along the field: lowering {lowering:.3f} eV; factor {pf_factor:.1f}")
trap_field = q*trap_sheet/(eps0*eps_static)
print(f"Field between full trap sheet and opposite countercharge: {trap_field/1e8:.3f} MV/cm")
print(f"Buffer field / rough 3 MV/cm breakdown: {field/3e8:.3f}")
print(f"Band filling n/N_c while filling: {n_fill/Nc:.1e}")
hole = 1e13*np.exp(-(3.4-depth_eV)*q/kT)
print(f"Hole emission, 3.4 eV gap, 1e13 s^-1 prefactor: {hole:.1e} s^-1")
print("success")
```

Output:

```
Largest closed-form error in tests: 1.6e-13
Temperature 350 K; trap depth 0.60 eV
Cross section 1.0e-15 cm2; mass 0.20 m_e
Electron density fill/empty 1.0e+12 / 1.0e+08 cm^-3
Mean speed 2.599e+07 cm/s; N_c 2.828e+18 cm^-3
Capture rate fill/empty 2.5989e+04 / 2.599 s^-1
Emission rate both phases 168.54 s^-1
Time constants fill/empty 38.23 us / 5.843 ms
Target occupations F_A 0.99356, F_B 0.01519
Leakage at 1e7 cm/s, 1 um deep: 16.0 uA per mm width
D=0.1: fast limit 0.9391, corner 145.5 Hz
D=0.1: W at corner 0.6532
D=0.1: freq(Hz)  f_max   f_min  fillmean emptymean cyclemean  W
        1   0.9936   0.0152   0.9932   0.0215   0.1187   0.0069
       10   0.9936   0.0152   0.9898   0.0787   0.1698   0.0687
      100   0.9936   0.2249   0.9642   0.5142   0.5592   0.5401
     1000   0.9827   0.8446   0.9408   0.9118   0.9147   0.9704
    10000   0.9460   0.9317   0.9392   0.9388   0.9389   0.9997
   100000   0.9399   0.9384   0.9392   0.9391   0.9391   1.0000
Half-filling fraction, fast limit: 0.639 %
Filling fraction D; emptying mean at 10 Hz; at 100 kHz
  0.001    0.0682    0.1450
  0.010    0.0729    0.6090
  0.020    0.0735    0.7560
  0.100    0.0787    0.9391
  0.500    0.1295    0.9872
  0.900    0.4836    0.9928
Trap/channel sheet density 3.0e+11 / 8.0e+12 cm^-2
Mean on-state channel loss relative to empty traps, D=0.5, 10 Hz: 0.486 %
Mean on-state channel loss relative to empty traps, D=0.5, 100000 Hz: 3.702 %
Neglected effect: emptying mean at D=0.02 and D=0.5, 100 kHz
  reference: 0.7560, 0.9872
  20 K hotter: 0.4931, 0.9603
  emission doubled (degeneracy): 0.6078, 0.9747
  mass 10 % larger: 0.7287, 0.9852
  leakage density halved: 0.6089, 0.9747
  tunnelling in both phases: 0.7109, 0.9839
  Poole-Frenkel while filling, full lowering in all directions: 0.4603, 0.5356
  hard switching: 0.9848, 0.9926
  (edges: 40 ns per period, 100 x leakage density)
Emission factor for 20 K heating: 3.275
Buffer field 0.20 MV/cm; tunnelling factor 1.260
Poole-Frenkel along the field: lowering 0.147 eV; factor 132.7
Field between full trap sheet and opposite countercharge: 0.060 MV/cm
Buffer field / rough 3 MV/cm breakdown: 0.067
Band filling n/N_c while filling: 3.5e-07
Hole emission, 3.4 eV gap, 1e13 s^-1 prefactor: 4.8e-28 s^-1
success
```
